# Why charged-defect geometries converge faster than their energies: a program that tests the result

```python
"""
Result under test: for a localized charge q in a periodic cubic cell of side L
with neutralizing background, the spurious (images + background) potential is
    -alpha q/(eps L) + 2 pi q r^2/(3 eps L^3) + ...
so the energy error falls as 1/L, but the spurious field at fixed distance r,
    E = -4 pi q r/(3 eps L^3),
and the error of the relaxed geometry near the defect fall as 1/L^3.
Symbols: alpha Madelung constant, eps relative permittivity, kappa the ratio
static/electronic permittivity, Z Born charge, N number of primitive cells.
Gaussian units in the tests; nm, eV, MV/cm and pm in the MgO example.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erf, erfc

SQRT_PI = np.sqrt(np.pi)


def spurious(point, box):
    """Potential and field of a unit charge array plus background, less the
    bare central charge, at a nonzero point of an orthorhombic box (Ewald)."""
    point, box = np.array(point, float), np.array(box, float)
    volume = box.prod()
    eta = 2.5 / volume ** (1 / 3)
    r = np.linalg.norm(point)
    gauss = np.exp(-(eta * r) ** 2)
    potential = -erf(eta * r) / r - np.pi / (eta**2 * volume)
    field = -(erf(eta * r) / r**2 - 2 * eta * gauss / (SQRT_PI * r)) * point / r
    m = np.array([t for t in itertools.product(range(-7, 8), repeat=3) if any(t)])
    near = m[np.abs(m).max(axis=1) <= 3]
    d = point - near * box
    s = np.linalg.norm(d, axis=1)
    b0 = erfc(eta * s) / s
    b1 = (b0 + 2 * eta / SQRT_PI * np.exp(-(eta * s) ** 2)) / s**2
    potential += b0.sum()
    field = field + b1 @ d
    g = 2 * np.pi * m / box
    g2 = (g**2).sum(axis=1)
    w = 4 * np.pi / volume * np.exp(-g2 / (4 * eta**2)) / g2
    potential += w @ np.cos(g @ point)
    field = field + (w * np.sin(g @ point)) @ g
    return potential, field


# ---------- continuum tests in a unit cube ----------
cube = (1, 1, 1)
alpha = -spurious((1e-4, 0, 0), cube)[0]
K = 20
side = np.arange(-K, K + 1)
images = np.array(np.meshgrid(side, side, side)).reshape(3, -1).T
images = images[np.any(images != 0, axis=1)].astype(float)


def image_field(point):
    """Field of the image charges alone, by explicit summation."""
    d = np.array(point, float) - images
    return (d / np.linalg.norm(d, axis=1)[:, None] ** 3).sum(axis=0)


# Potential at the centre of a uniformly charged unit cube, and mean potential
# of a stack of neutral cells (point charge + cube), fix the zero of potential.
cube_centre = 3 * np.log((np.sqrt(3) + 1) / (np.sqrt(3) - 1)) - np.pi / 2
alpha_direct = -((1 / np.linalg.norm(images, axis=1)).sum()
                 - cube_centre * (2 * K + 1) ** 2 - np.pi / 6)
assert abs(alpha - alpha_direct) < 2e-3

probe = np.array([0.08, 0.05, 0.02])
background_part = spurious(probe, cube)[1] - image_field(probe)
assert np.allclose(background_part, -4 * np.pi / 3 * probe, atol=2e-4)
image_power = np.log2(image_field((0.1, 0, 0))[0] / image_field((0.05, 0, 0))[0])
assert abs(image_power - 3) < 0.05

phi_rise = spurious(probe, cube)[0] + alpha
assert abs(phi_rise / (2 * np.pi / 3 * (probe @ probe)) - 1) < 0.03

# At the face centre the total field vanishes: the error cancels the bare field.
face_error = spurious((0.5, 0, 0), cube)[1][0]
assert abs(face_error + 4) < 1e-8

# Tetragonal cell: same trace, anisotropic gradient.
tetra = (1, 1, 1.5)
h = 1e-2
grad = np.array([-spurious(h * np.eye(3)[i], tetra)[1][i] / h for i in range(3)])
grad_unit = 4 * np.pi / (3 * np.prod(tetra))
assert abs(grad.sum() / (3 * grad_unit) - 1) < 2e-3
assert abs(grad[0] - grad[2]) > 0.1 * grad_unit

# ---------- MgO parameters (rough typical values) ----------
a_nm, eps_inf, born, charge = 0.421, 3.0, 2.0, 2
wavenumber = 400.0                     # transverse optical mode, 1/cm
mass_mg, mass_o = 24.305, 15.999       # atomic mass units
mu = mass_mg * mass_o / (mass_mg + mass_o) * const.atomic_mass
omega = 2 * np.pi * const.c * 100 * wavenumber
spring = mu * omega**2 / const.e * 1e-18                    # eV/nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
omega_cell = a_nm**3 / 4
eps_s = eps_inf + 4 * np.pi * coulomb * born**2 / (omega_cell * spring)
kappa = eps_s / eps_inf


# ---------- relaxed lattice of harmonic ions around a charge ----------
def lattice_kernels(n):
    """Self-potential, field of the charge and dipole tensor on n^3 sites."""
    volume, eta = float(n) ** 3, 6.0 / n
    j = np.fft.fftfreq(n, 1 / n)
    sites = np.array(np.meshgrid(j, j, j, indexing="ij"))
    field = np.zeros_like(sites)
    tensor = np.zeros((3, 3, n, n, n))
    self_pot = 0.0
    for shift in itertools.product((-1, 0, 1), repeat=3):
        d = sites - n * np.array(shift, float).reshape(3, 1, 1, 1)
        r2 = (d**2).sum(axis=0)
        origin = r2 == 0
        r2[origin] = 1.0
        r = np.sqrt(r2)
        gauss = np.exp(-eta**2 * r2)
        b0 = erfc(eta * r) / r
        b1 = (b0 + 2 * eta / SQRT_PI * gauss) / r2
        b2 = (3 * b1 + 4 * eta**3 / SQRT_PI * gauss) / r2
        for b in (b0, b1, b2):
            b[origin] = 0.0
        self_pot += b0[0, 0, 0]
        field += b1 * d
        for p in range(3):
            tensor[p, p] -= b1
            for q in range(3):
                tensor[p, q] += b2 * d[p] * d[q]
    m = np.array([t for t in itertools.product(range(-11, 12), repeat=3) if any(t)])
    g = 2 * np.pi * m / n
    g2 = (g**2).sum(axis=1)
    w = 4 * np.pi / volume * np.exp(-g2 / (4 * eta**2)) / g2
    where = tuple((m % n).T)

    def to_sites(values):
        folded = np.zeros((n, n, n), complex)
        np.add.at(folded, where, values)
        return np.fft.ifftn(folded).real * n**3

    for p in range(3):
        field[p] += to_sites(-1j * g[:, p] * w)
        for q in range(3):
            tensor[p, q] += to_sites(-g[:, p] * g[:, q] * w)
    self_pot += w.sum() - np.pi / (eta**2 * volume) - 2 * eta / SQRT_PI
    tensor[:, :, 0, 0, 0] += 4 * eta**3 / (3 * SQRT_PI) * np.eye(3)
    field[:, 0, 0, 0] = 0.0
    return sites, self_pot, field, tensor


def relax(field, tensor_k, polarizability):
    """Dipoles (Born charge times displacement) by conjugate gradients."""
    def apply(p):
        pk = np.fft.fftn(p, axes=(1, 2, 3))
        conv = np.einsum("abxyz,bxyz->axyz", tensor_k, pk)
        return p / polarizability - np.fft.ifftn(conv, axes=(1, 2, 3)).real

    p = np.zeros_like(field)
    res = field.copy()
    direction = res.copy()
    rr = (res * res).sum()
    target = 1e-25 * rr
    for _ in range(200):
        ad = apply(direction)
        step = rr / (direction * ad).sum()
        p += step * direction
        res -= step * ad
        new = (res * res).sum()
        if new < target:
            break
        direction = res + new / rr * direction
        rr = new
    assert new < target, "relaxation did not converge"
    return p


sizes = np.array([12, 24, 48])
soft_factor = 1.5
pol = 3 / (4 * np.pi) * (kappa - 1) / (kappa + 2)    # Clausius-Mossotti
data = {"uniform": [], "soft": []}
for n in sizes:
    sites, self_pot, field, tensor = lattice_kernels(n)
    # An off-centre charge adds a dipole, whose images give 4 pi p/(3V).
    assert np.allclose(tensor[:, :, 0, 0, 0], 4 * np.pi / (3 * n**3) * np.eye(3),
                       atol=1e-10)
    tensor_k = np.fft.fftn(tensor, axes=(2, 3, 4))
    near = (sites**2).sum(axis=0) < 2.5
    for name in data:
        polar = np.full((n, n, n), pol)
        if name == "soft":
            for s in (1, -1):
                polar[s, 0, 0] *= soft_factor
                polar[0, s, 0] *= soft_factor
                polar[0, 0, s] *= soft_factor
        p = relax(field, tensor_k, polar)
        density = -0.5 * (p * field).sum(axis=0)
        data[name].append((0.5 * self_pot + density.sum(), density.sum(),
                           density[near].sum(), p[0, 1, 0, 0]))


def power(values):
    """Decay power of the size error, from three successively doubled cells."""
    return np.log2((values[0] - values[1]) / (values[1] - values[2]))


def leading(values, first, second):
    """Coefficient of L^-first when the next term is L^-second."""
    x = sizes.astype(float)
    return np.linalg.solve(np.array([x**0, x**-first, x**-second]).T, values)[1]


uni, soft = np.array(data["uniform"]).T, np.array(data["soft"]).T
p_energy, p_near, p_disp = power(uni[0]), power(uni[2]), power(uni[3])
p_energy_soft, p_disp_soft = power(soft[0]), power(soft[3])
slope_e, slope_relax = leading(uni[0], 1, 3), leading(uni[1], 1, 3)
slope_u, slope_u_soft = leading(uni[3], 3, 5), leading(soft[3], 3, 5)
law_e = -alpha / (2 * kappa)
law_relax = alpha / 2 * (1 - 1 / kappa)
law_u = -(1 - 1 / kappa) / 3
assert abs(p_energy - 1) < 0.05 and abs(p_energy_soft - 1) < 0.05
assert abs(p_disp - 3) < 0.2 and abs(p_disp_soft - 3) < 0.2
assert abs(p_near - 3) < 0.2
assert abs(slope_e / law_e - 1) < 0.01
assert abs(slope_relax / law_relax - 1) < 0.01
assert abs(slope_u / law_u - 1) < 0.02
assert abs(slope_u_soft / slope_u - 1) > 0.05

print(f"Madelung constant: Ewald {alpha:.4f}, explicit sum {alpha_direct:.4f}")
print(f"power of r in the field of the images alone: {image_power:.3f}")
print(f"spurious field at face centre: {face_error:.4f} q/(eps L^2)")
print("tetragonal c/a = 1.5, inward field gradient / (4 pi q/3 eps V):")
print(f"  along a {grad[0]/grad_unit:.3f}, along c {grad[2]/grad_unit:.3f}")
print(f"Relaxed lattice, cells of {sizes[0]}, {sizes[1]}, {sizes[2]} sites per edge")
print(f"  decay power of total energy error: {p_energy:.3f}")
print(f"  decay power of neighbour displacement error: {p_disp:.3f}")
print(f"  decay power of near-region (18 sites) energy error: {p_near:.3f}")
print(f"  1/L energy coefficient: lattice {slope_e:.4f}, law {law_e:.4f}")
print(f"  same, relaxation energy: {slope_relax:.4f}, law {law_relax:.4f}")
print(f"  1/L^3 dipole coefficient: {slope_u:.4f}, law {law_u:.4f}")
print(f"  neighbours {soft_factor} times softer: energy power {p_energy_soft:.3f},")
print(f"    displacement power {p_disp_soft:.3f}, "
      f"prefactor ratio {slope_u_soft/slope_u:.3f}")

# ---------- worked example: doubly positive oxygen vacancy in MgO ----------
r_nn = a_nm / 2
print(f"MgO inputs (rough): a = {a_nm} nm, eps_inf = {eps_inf}, Z = {born},")
print(f"  TO wavenumber {wavenumber:.0f} 1/cm, defect charge +{charge} e")
print(f"  spring {spring:.0f} eV/nm^2, static permittivity {eps_s:.2f}, "
      f"kappa {kappa:.3f}")
print(f"  nearest Mg distance {r_nn:.4f} nm")
out_shift = 0.015                      # nm, rough outward relaxation of Mg
dilatation = 4 * np.pi * r_nn**2 * out_shift
rows = []
for repeat in (2, 3, 4):
    length = repeat * a_nm
    n_prim = 4 * repeat**3
    e_err = -alpha * charge**2 * coulomb / (2 * eps_s * length)
    x = r_nn / length
    unit = charge * coulomb / (eps_s * length**2)           # V/nm
    f_full = -unit * spurious((x, 0, 0), cube)[1][0]
    f_lin = unit * 4 * np.pi / 3 * x
    u_full = born * f_full / spring * 1e3                   # pm
    u_lin = (1 - 1 / kappa) * charge / born * r_nn / (3 * n_prim) * 1e3
    assert np.isclose(born * f_lin / spring * 1e3, u_lin)
    cost = 6 * 0.5 * spring * (u_full * 1e-3) ** 2 * 1e3    # meV
    elastic = dilatation * r_nn / (3 * length**3 * r_nn) * r_nn * 1e3
    rows.append((e_err, f_full, u_full, cost))
    print(f"{8*repeat**3} lattice sites, L = {length:.3f} nm, N = {n_prim}:")
    print(f"  energy error {e_err:.3f} eV")
    print(f"  inward field at Mg: full {10*f_full:.3f}, "
          f"linear law {10*f_lin:.3f} MV/cm")
    print(f"  inward shift of Mg relative to O: full {u_full:.3f}, linear law {u_lin:.3f} pm")
    print(f"  strain energy as six independent bulk springs (order of magnitude): {cost:.4f} meV")
    print(f"  isotropic elastic-image shift if Mg motion were all dilatation: {elastic:.3f} pm")
print(f"64 to 512 sites: energy error falls by {rows[0][0]/rows[2][0]:.2f}, "
      f"shift by {rows[0][2]/rows[2][2]:.2f}")

temperature = 300.0
ratio = const.hbar * omega / (2 * const.k * temperature)
thermal = np.sqrt(const.hbar / (2 * mu * omega) / np.tanh(ratio)) * 1e12
repulsion_range = 0.03                 # nm, rough
print(f"assumed outward Mg relaxation (rough): {1e3*out_shift:.0f} pm")
print(f"thermal plus zero-point rms Mg-O motion at {temperature:.0f} K: {thermal:.2f} pm")
print(f"shift / repulsion range of {repulsion_range} nm, 64 sites: "
      f"{100*rows[0][2]*1e-3/repulsion_range:.1f} %")
print("checks complete")
```

It prints:

```
Madelung constant: Ewald 2.8373, explicit sum 2.8373
power of r in the field of the images alone: 3.003
spurious field at face centre: -4.0000 q/(eps L^2)
tetragonal c/a = 1.5, inward field gradient / (4 pi q/3 eps V):
  along a 1.613, along c -0.225
Relaxed lattice, cells of 12, 24, 48 sites per edge
  decay power of total energy error: 1.001
  decay power of neighbour displacement error: 3.051
  decay power of near-region (18 sites) energy error: 3.012
  1/L energy coefficient: lattice -0.4329, law -0.4327
  same, relaxation energy: 0.9858, law 0.9859
  1/L^3 dipole coefficient: -0.2311, law -0.2317
  neighbours 1.5 times softer: energy power 0.985,
    displacement power 3.052, prefactor ratio 1.433
MgO inputs (rough): a = 0.421 nm, eps_inf = 3.0, Z = 2.0,
  TO wavenumber 400 1/cm, defect charge +2 e
  spring 568 eV/nm^2, static permittivity 9.83, kappa 3.278
  nearest Mg distance 0.2105 nm
64 lattice sites, L = 0.842 nm, N = 32:
  energy error -0.987 eV
  inward field at Mg: full 5.148, linear law 4.325 MV/cm
  inward shift of Mg relative to O: full 1.814, linear law 1.524 pm
  strain energy as six independent bulk springs (order of magnitude): 5.6028 meV
  isotropic elastic-image shift if Mg motion were all dilatation: 0.982 pm
216 lattice sites, L = 1.263 nm, N = 108:
  energy error -0.658 eV
  inward field at Mg: full 1.388, linear law 1.282 MV/cm
  inward shift of Mg relative to O: full 0.489, linear law 0.452 pm
  strain energy as six independent bulk springs (order of magnitude): 0.4074 meV
  isotropic elastic-image shift if Mg motion were all dilatation: 0.291 pm
512 lattice sites, L = 1.684 nm, N = 256:
  energy error -0.493 eV
  inward field at Mg: full 0.566, linear law 0.541 MV/cm
  inward shift of Mg relative to O: full 0.199, linear law 0.190 pm
  strain energy as six independent bulk springs (order of magnitude): 0.0677 meV
  isotropic elastic-image shift if Mg motion were all dilatation: 0.123 pm
64 to 512 sites: energy error falls by 2.00, shift by 9.10
assumed outward Mg relaxation (rough): 15 pm
thermal plus zero-point rms Mg-O motion at 300 K: 7.66 pm
shift / repulsion range of 0.03 nm, 64 sites: 6.0 %
checks complete
```
